# Development rate of a resist with an n-site surface reaction

## Question

A model positive resist for exposure at 248 nm contains inhibitor sites that hold back dissolution. Exposure and bake convert part of these sites into a form that the developer can attack. Let $m$ be the fraction of sites still unconverted, and let $x = 1-m$ be the converted fraction, with $0\le m\le 1$. Developer must reach the resist surface and then react there with $n$ converted sites, where $n>1$.

Show by two independent methods that the development rate is

$$r(m) = r_{\max}\,\frac{(a+1)(1-m)^n}{a+(1-m)^n} + r_{\min}, \tag{1}$$

and that an inflection point at $m=m_{th}$, with $0<m_{th}<1$, requires

$$a = \frac{n+1}{n-1}\,(1-m_{th})^n. \tag{2}$$

State what each method assumes. Then evaluate the result for $n$ = 12 and $m_{th}$ = 0.6, with the assumed model rates $r_{\max}$ = 100 nm/s and $r_{\min}$ = 0.1 nm/s.

**Conventions.** The rate $r$ is the speed at which the resist surface recedes, counted positive. The rate at $m=1$ is $r_{\min}$. The symbol $r_{\max}$ denotes the contribution of the converted sites at $m=0$, so the total rate there is $r(0)=r_{\max}+r_{\min}$.

## Part (a). First derivation: transfer and reaction in series (10 marks)

**Step 1: transport.** Let the developer concentration be $C_b$ in the well-mixed bulk and $C_s$ at the resist surface. Between them lies a stagnant film of thickness $\delta$, in which developer moves by diffusion with constant diffusivity $D$. In the steady state, without reaction inside the film, the concentration obeys

$$D\,\frac{d^2C}{dz^2}=0 .$$

Its solution is linear in $z$. Fick's first law then gives the flux towards the resist,

$$J = k_D\,(C_b-C_s),\qquad k_D=\frac{D}{\delta}. \tag{3}$$

**Step 2: surface reaction.** Let $M_0$ be the concentration of all inhibitor sites, converted or not. The converted sites have the concentration $M_0x$. The surface reaction is taken to be of first order in developer and of order $n$ in converted sites:

$$J = k_R\,C_s\,(M_0x)^n = K\,C_s\,x^n,\qquad K=k_RM_0^n. \tag{4}$$

The constants $K$ and $k_D$ have the same unit, a length per time.

**Step 3: elimination of the surface concentration.** In the steady state the fluxes in (3) and (4) are equal, because developer does not accumulate at the surface. Hence

$$k_D(C_b-C_s)=K C_s x^n
\quad\Longrightarrow\quad
C_s=\frac{k_D}{k_D+Kx^n}\,C_b .$$

Inserting this into (4) gives

$$J=\frac{k_DK\,x^n}{k_D+Kx^n}\,C_b. \tag{5}$$

For $x>0$ the same result can be written as a sum of two resistances:

$$\frac{C_b}{J}=\frac{1}{k_D}+\frac{1}{Kx^n}.$$

**Step 4: from flux to rate.** Let each consumed developer molecule remove the resist volume $v$. The converted sites then contribute the rate $vJ$. Dividing numerator and denominator of (5) by $K$, and defining

$$a=\frac{k_D}{K}, \tag{6}$$

gives

$$vJ=v\,k_DC_b\,\frac{x^n}{a+x^n}. \tag{7}$$

**Step 5: normalisation.** By convention, $vJ=r_{\max}$ at $x=1$. Equation (7) therefore requires

$$r_{\max}=\frac{v\,k_DC_b}{1+a}
\quad\Longrightarrow\quad
v\,k_DC_b=(1+a)\,r_{\max}.$$

A parallel dissolution path, independent of $m$, adds the rate $r_{\min}$. With $x=1-m$ the sum of both contributions is equation (1).

**Step 6: inflection by direct differentiation.** Write

$$f(x)=\frac{x^n}{a+x^n}.$$

The quotient rule gives

$$f'(x)=\frac{a\,n\,x^{n-1}}{(a+x^n)^2}.$$

A second differentiation gives

$$f''(x)=\frac{a\,n\,x^{n-2}\left[(n-1)(a+x^n)-2n\,x^n\right]}{(a+x^n)^3}
=\frac{a\,n\,x^{n-2}\left[(n-1)a-(n+1)x^n\right]}{(a+x^n)^3}. \tag{8}$$

Since $dx/dm=-1$, two differentiations with respect to $m$ give the same result as two with respect to $x$. The curvature of $r(m)$ is therefore $(1+a)\,r_{\max}f''(x)$.

For $x>0$ the factors outside the square bracket in (8) are positive. The bracket decreases with $x$ and changes sign where

$$(n-1)\,a=(n+1)\,x^n .$$

Setting $x=1-m_{th}$ at this point and solving for $a$ gives equation (2). The curve $r(m)$ is concave for $m<m_{th}$ and convex for $m>m_{th}$.

## Part (b). Second derivation: the fate of single developer molecules (10 marks)

This derivation counts random events. It uses neither a concentration profile nor a rate law for the surface reaction.

**Step 1: one encounter.** A developer molecule enters a thin contact layer at the resist surface and there meets a group of $n$ sites, where $n$ is an integer and $n\ge2$. Each site is converted with probability $x$, independently of the others. The probability that all $n$ sites are converted is the product

$$\underbrace{x\cdot x\cdots x}_{n\ \text{factors}}=x^n .$$

If all are converted, the molecule reacts with probability $s$. If at least one is unconverted, it does not react. The probability of reaction in one encounter is thus $s\,x^n$.

In each encounter the molecule may instead escape to the bulk, with probability $q$. If it neither reacts nor escapes, it meets a new, statistically independent group of sites. The constants satisfy $s>0$, $q>0$ and $s+q\le1$.

**Step 2: all encounters.** The molecule reacts in encounter number $j+1$ if it has first passed through $j$ encounters without reaction or escape. Summing over these mutually exclusive histories gives the total probability of reaction,

$$p(x)=\sum_{j=0}^{\infty}\left(1-q-s\,x^n\right)^j s\,x^n .$$

The ratio of this geometric series lies between 0 and 1, with 1 excluded because $q>0$. The series therefore converges to

$$p(x)=\frac{s\,x^n}{q+s\,x^n}=\frac{x^n}{a+x^n},\qquad a=\frac{q}{s}. \tag{9}$$

**Step 3: from probability to rate.** Let $\Gamma$ molecules enter the contact layer per unit area and time, with $\Gamma$ independent of $m$. A molecule that escapes and later comes back is counted as a new entry. In the stationary state the mean number of reactions per unit area and time is $\Gamma p$. If a reaction removes the mean volume $w$, the converted sites contribute the rate $w\Gamma p(x)$.

At $x=1$ equation (9) gives $p(1)=1/(1+a)$. The convention for $r_{\max}$ then requires

$$r_{\max}=\frac{w\Gamma}{1+a}
\quad\Longrightarrow\quad
w\Gamma p(x)=r_{\max}\,\frac{(1+a)\,x^n}{a+x^n}.$$

Adding the rate $r_{\min}$ of a parallel path independent of $m$, and setting $x=1-m$, again gives equation (1).

**Step 4: inflection from the logarithmic slope.** Equation (9) gives the odds of reaction against escape,

$$\frac{p}{1-p}=\frac{x^n}{a}.$$

Taking the logarithm and differentiating with respect to $\ln x$ yields

$$\frac{1}{p(1-p)}\,\frac{dp}{d\ln x}=n
\quad\Longrightarrow\quad
\frac{dp}{dx}=\frac{n\,p(1-p)}{x}. \tag{10}$$

The slope $dp/dx$ is positive for $0<x\le 1$, so its logarithm may be differentiated:

$$\frac{d}{d\ln x}\ln\frac{dp}{dx}
=n(1-p)-np-1=n(1-2p)-1. \tag{11}$$

As $x$ tends to zero, $p$ tends to zero and the right side of (11) tends to $n-1>0$. As $x$ grows, $p$ grows and the right side falls. The slope is steepest, and the curvature changes sign, where the right side vanishes:

$$p_{th}=\frac{n-1}{2n}. \tag{12}$$

The odds at this point are

$$\frac{p_{th}}{1-p_{th}}=\frac{n-1}{n+1}.$$

Equating them to $(1-m_{th})^n/a$ gives

$$a=\frac{n+1}{n-1}\,(1-m_{th})^n ,$$

which is equation (2).

## Part (c). What each route assumes (6 marks)

**Premises of the first route**

- Transport through the film is steady diffusion, with $D$, $\delta$ and $C_b$ independent of $m$.
- The surface reaction is of first order in developer and of order $n$ in converted sites. Here $n$ may be any real number above 1.
- Developer does not accumulate at the surface.
- The volume $v$ removed per consumed molecule is independent of $m$.

**Premises of the second route**

- The $n$ sites of a group are converted independently, each with the same probability $1-m$. Here $n$ is an integer of at least 2.
- Successive encounters are statistically independent, and $s$ and $q$ depend neither on $m$ nor on the number of earlier encounters.
- The entry rate $\Gamma$ and the mean removed volume $w$ are independent of $m$.
- The process is stationary, so mean rates are well defined.

**Premises shared by both routes**

- The rate $r_{\min}$ belongs to a parallel path, is independent of $m$ and adds to the other contribution.
- The value of $m$ is uniform over the surface region to which the rate refers.

**Comparison.** The power $x^n$ comes from a reaction order in the first route and from a product of probabilities in the second. The constant $a$ is a ratio of velocities, $k_D/K$, in the first route and a ratio of probabilities, $q/s$, in the second.

The rate curve fixes these ratios, but not their separate members. In the first route, multiplying $k_D$ and $K$ by a common factor and dividing $vC_b$ by the same factor leaves $r(m)$ unchanged. In the second, multiplying $s$ and $q$ by a common factor leaves $p$ unchanged, provided that $s+q\le1$ still holds.

## Part (d). Evaluation for the model resist (8 marks)

**The constant $a$.** Equation (2) with $n$ = 12 and $m_{th}$ = 0.6 gives

$a$ = 1.98 × 10⁻⁵.

In the first route its inverse is the ratio of the reaction constant to the transfer constant, $K/k_D$ = 5.04 × 10⁴. At full conversion, transfer therefore supplies the larger of the two resistances.

**Rates.** The table follows from equation (1) with the assumed values of $r_{\max}$ and $r_{\min}$. Its last column gives

$$1-f=\frac{a}{a+(1-m)^n}.$$

This is the ratio $C_s/C_b$ in the first route and the probability of escape in the second.

| $m$ | $r$ in nm/s | $1-f$ |
|---|---:|---:|
| 0 | 100.10 | 1.98 × 10⁻⁵ |
| 0.5 | 92.59 | 0.0751 |
| 0.6 | 45.93 | 0.542 |
| 0.7 | 2.71 | 0.974 |
| 1 | 0.10 | 1 |

Between $m$ = 0.5 and $m$ = 0.7 the rate falls by a factor of 34.2.

**The inflection point.** Equation (12) gives the reaction probability $p_{th}$ = 0.458. The corresponding rate is

$$r(m_{th})=(1+a)\,r_{\max}\,\frac{n-1}{2n}+r_{\min},$$

which agrees with the table. The surface concentration in the first route is the fraction $(n+1)/(2n)$ of the bulk value. This fraction exceeds one half, so the surface reaction supplies the larger resistance at the inflection point.

**The steepest slope.** Inserting (12) into (10), with $x=1-m_{th}$, gives

$$S=-\left.\frac{dr}{dm}\right|_{m_{th}}
=(1+a)\,r_{\max}\,\frac{n^2-1}{4n\,(1-m_{th})}. \tag{13}$$

For the model resist, $S$ = 745 nm/s per unit of $m$.

**A local fluctuation.** Let $m$ in a small surface region lie below $m_{th}$ by the assumed amount $\Delta m$ = 0.01. To first order the rate there rises by

$$\Delta r\approx S\,\Delta m,$$

which gives 7.45 nm/s. The full equation (1) gives a rise of 7.39 nm/s. The second derivative vanishes at $m_{th}$, so the first correction to the linear estimate is of third order in $\Delta m$.